# Why negative ions can seed powder in silane discharges: test program

```python
# Result under test: in a plasma slab whose potential is positive with respect
# to the walls, cations are lost to the walls at rate D_a k^2, while anions are
# held back and are lost mainly by neutralisation in the volume. Anions then
# make more collisions with the gas before loss, if k_rec*n_plus < D_a k^2.
# Symbols: Te, Tg electron and gas (= ion) temperatures in eV; eta = Te/Tg;
# a = half distance between sheath edges; k = wavenumber of the cosine profile;
# h = edge/centre electron density; nu_c = ion-molecule capture frequency;
# gamma = probability that a capture leads to growth. SI units inside.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ellipkm1, gammainc, i0e

e, me, u, eps0 = sc.e, sc.m_e, sc.atomic_mass, sc.epsilon_0

# ---- rough round parameters of a low-power silane discharge ----
p_torr, T_K, Te = 0.1, 400.0, 2.5
a = 0.0125
n_plus = 3e15
k_rec = 1e-13
alpha_vol = 5e-30
M, m_gas = 31 * u, 32 * u
f_rf, V_rf, E_rf = 13.56e6, 50.0, 1000.0
gamma_growth, steps = 1e-3, 30
n_H, k_edet = 5e17, 1e-13

Tg = sc.k * T_K / e
eta = Te / Tg
n_gas = p_torr * sc.torr / (sc.k * T_K)
mu = M * m_gas / (M + m_gas)


# ---- capture by the polarisation attraction ----
def capture_coefficient(polar_volume, reduced_mass):
    return 2 * np.pi * e * np.sqrt(polar_volume / (4 * np.pi * eps0 * reduced_mass))


k_L = capture_coefficient(alpha_vol, mu)
C4 = alpha_vol * e**2 / (8 * np.pi * eps0)
r_grid = np.geomspace(0.3e-10, 100e-10, 40001)
for energy_eV in (0.03, 0.5):
    E = energy_eV * e

    def barrier_excess(b):
        return np.max(E * b**2 / r_grid**2 - C4 / r_grid**4) / E - 1

    # the radius is below 1e-9 m, so the absolute tolerance must be set
    b_capture = brentq(barrier_excess, 1e-10, 40e-10, xtol=1e-18)
    speed = np.sqrt(2 * E / mu)
    assert abs(speed * np.pi * b_capture**2 / k_L - 1) < 1e-4
nu_c = n_gas * k_L


# ---- momentum transfer relative to capture, all polarisation orbits ----
# Glancing and captured orbits both count; captured ions are taken as reflected
# from a point-like core, not as leaving in a random direction.
def deflection_inside(gap):      # impact parameter = (1-gap)*capture radius
    beta = 1 - gap
    return np.pi - 2 * np.sqrt(2) * beta * ellipkm1(gap * (2 - gap) / 2)


def deflection_outside(gap):     # impact parameter = (1+gap)*capture radius
    s = np.sqrt(-np.expm1(-4 * np.log1p(gap)))
    return np.pi - 2 * np.sqrt(2 / (1 + s)) * ellipkm1(2 * s / (1 + s))


direct = quad(lambda y: 1 / np.sqrt(1 - y**2 + y**4 / (4 * 0.6**4)), 0, np.inf)[0]
assert abs(np.pi - 2 * direct - deflection_inside(0.4)) < 1e-6
s_root = np.sqrt(1 - 1.5**-4)
y_turn = np.sqrt(2 / (1 + s_root))
direct = quad(lambda t: y_turn * np.cos(t) / np.sqrt(
    1 - (y_turn * np.sin(t))**2 + (y_turn * np.sin(t))**4 / (4 * 1.5**4)),
    0, np.pi / 2 - 1e-6)[0]
assert abs(np.pi - 2 * direct - deflection_outside(0.5)) < 1e-4
t_in = np.linspace(1e-9, 30, 60001)
g_in = np.exp(-t_in)
t_out = np.linspace(-30, 3, 60001)
g_out = np.exp(t_out)
momentum_factor = (
    trapezoid((1 - np.cos(deflection_inside(g_in))) * 2 * (1 - g_in) * g_in, t_in)
    + trapezoid((1 - np.cos(deflection_outside(g_out))) * 2 * (1 + g_out) * g_out, t_out))
assert 1.0 < momentum_factor < 1.3


# ---- positive plasma potential from the balance of wall currents ----
def one_way_speed(T, mass):
    return np.sqrt(e * T / (2 * np.pi * mass))


def bohm_speed(f, T_el):
    return np.sqrt(e * (1 / (f / T_el + (1 - f) / Tg) + Tg) / M)


def net_negative_flux(V, f, T_el):
    return (f * one_way_speed(T_el, me) * np.exp(-V / T_el)
            + (1 - f) * one_way_speed(Tg, M) * np.exp(-V / Tg)
            - bohm_speed(f, T_el))


def wall_barrier(f, T_el):
    return brentq(net_negative_flux, 0, 30 * T_el, args=(f, T_el))


# flux of a Maxwellian over a barrier, from the velocity distribution
w = 1.7
flux_num = quad(lambda x: x * np.exp(-x**2 / 2) / np.sqrt(2 * np.pi),
                np.sqrt(2 * w), 40)[0]
assert abs(flux_num / (np.exp(-w) / np.sqrt(2 * np.pi)) - 1) < 1e-6
for f in (0.1, 0.01):
    formula = Te * np.log(f * one_way_speed(Te, me) / bohm_speed(f, Te))
    assert abs(wall_barrier(f, Te) / formula - 1) < 1e-6
V_float = wall_barrier(1.0, Te)
V_one_percent = wall_barrier(0.01, Te)
V_cold = wall_barrier(1.0, Tg)
f_no_barrier = brentq(lambda f: net_negative_flux(0.0, f, Te), 1e-7, 0.1)
V_mean_rf = V_float + Te * (np.log(i0e(V_rf / Te)) + V_rf / Te)
phase = np.linspace(0, 2 * np.pi, 4000, endpoint=False)
mean_factor = np.mean(np.exp(-(V_mean_rf + V_rf * np.sin(phase)) / Te))
assert abs(mean_factor / np.exp(-V_float / Te) - 1) < 1e-8
assert V_mean_rf > V_rf

# ---- cation loss ----
mobility = e / (mu * nu_c)
D = mobility * Tg
D_a = mobility * (Te + Tg)
u_B = bohm_speed(1.0, Te)
theta_s = brentq(lambda t: D_a * t / a * np.tan(t) - u_B, 1e-6, np.pi / 2 - 1e-9)
k = theta_s / a
h = np.cos(theta_s)
nu_plus = D_a * k**2


def slowest_decay(charge, ratio, edge_speed=None, cells=3000):
    """Lowest decay rate in units D k^2; charge +1 or -1 sets only the force."""
    absorbing = edge_speed is None
    d = theta_s / (cells + 0.5 if absorbing else cells)
    x = (np.arange(cells) + 0.5) * d
    energy = charge * ratio * np.log(np.cos(x))
    step = np.diff(energy)
    diagonal = np.zeros(cells)
    diagonal[:-1] += np.exp(-step / 2) / d**2
    diagonal[1:] += np.exp(step / 2) / d**2
    if absorbing:
        last = charge * ratio * np.log(np.cos(theta_s)) - energy[-1]
        diagonal[-1] += np.exp(-last / 2) / d**2
    else:
        diagonal[-1] += edge_speed / d
    return eigh_tridiagonal(diagonal, -np.ones(cells - 1) / d**2,
                            eigvals_only=True, select='i', select_range=(0, 0))[0]


cation_num = slowest_decay(+1, eta, edge_speed=u_B / (D * k)) * D * k**2
assert abs(cation_num / nu_plus - 1) < 0.01   # first-order outflow cell


# ---- anion escape over the presheath barrier ----
def log_escape(ratio):
    """ln of the escape rate in units D k^2, absorbing sheath edge."""
    A = quad(lambda t: np.cos(t)**ratio, 0, theta_s, epsabs=0, epsrel=1e-9)[0]
    B = quad(lambda t: (h / np.cos(t))**ratio, 0, theta_s,
             epsabs=0, epsrel=1e-9, limit=200)[0]
    return -np.log(A) - np.log(B) + ratio * np.log(h)


for test_ratio in (6.0, 8.0):
    exact = slowest_decay(-1, test_ratio)
    assert abs(np.exp(log_escape(test_ratio)) / exact - 1) < 0.05
log10_escape = (log_escape(eta) + np.log(D * k**2)) / np.log(10)
nu_minus = k_rec * n_plus
T_leak = brentq(lambda T: log_escape(Te / T) + np.log(mobility * T * k**2 / nu_minus),
                0.1, 1.5)
norm = quad(lambda t: np.cos(t)**eta, 0, theta_s)[0]
cloud_rms = np.sqrt(quad(lambda t: t**2 * np.cos(t)**eta, 0, theta_s)[0] / norm) / k
tau_uncharged = (2 * a / np.pi)**2 / D

# ---- collisions before loss, and the growth chain ----
N_plus, N_minus = nu_c / nu_plus, nu_c / nu_minus
advantage = N_minus / N_plus
assert advantage > 1


def chain_probability(mean_steps, j):
    return (mean_steps / (1 + mean_steps))**j


for mean_steps, j in ((0.7, 4), (10.0, 30)):
    num = quad(lambda t: np.exp(-t) * gammainc(j, mean_steps * t), 0, 80,
               epsabs=1e-12, limit=300)[0]
    assert abs(num / chain_probability(mean_steps, j) - 1) < 1e-5


# ---- neglected effect: many anions flatten the central potential ----
def cation_lifetime(anion_ratio):
    """anion_ratio = anion/electron density at the centre."""
    def rhs(x, y, ionisation):
        ne = np.exp(y[0])
        na = anion_ratio * np.exp(eta * y[0])
        return [-y[1] / (D * ((1 + eta) * ne + 2 * eta * na)), ionisation * ne, ne + na]

    def at_edge(x, y, ionisation):
        return y[1] - u_B * (np.exp(y[0]) + anion_ratio * np.exp(eta * y[0]))
    at_edge.terminal = True

    def run(ionisation):
        s = solve_ivp(rhs, (0, 100 * a), [0.0, 0.0, 0.0], args=(ionisation,),
                      events=at_edge, rtol=1e-8, atol=1e-11)
        return s.t[-1], s.y[:, -1]

    rate = brentq(lambda r: run(r)[0] - a, 0.05 * nu_plus, 50 * nu_plus, rtol=1e-8)
    end = run(rate)[1]
    assert anion_ratio * np.exp(eta * end[0]) < 1e-6 * np.exp(end[0])
    return end[2] / end[1]


assert abs(cation_lifetime(0.0) * nu_plus - 1) < 1e-4
tau_plus_1, tau_plus_5 = cation_lifetime(1.0), cation_lifetime(5.0)

# ---- neglected effect: ion inertia ----
friction = nu_c * mu / M


def edge_with_inertia(rate):
    return u_B * quad(lambda s: (1 - s**2) / (rate + (rate + friction) * s**2), 0, 1)[0]


nu_plus_inertia = brentq(lambda r: edge_with_inertia(r) - a, 0.05 * nu_plus, 20 * nu_plus)

# ---- neglected effect: detachment by H atoms and by electrons ----
bohr = sc.physical_constants['Bohr radius'][0]
mu_H = M * u / (M + u)
nu_H = capture_coefficient(4.5 * bohr**3, mu_H) * n_H
nu_e = k_edet * n_plus
nu_minus_bad = nu_minus + nu_H + nu_e
advantage_bad = 1 / (nu_minus_bad * tau_plus_5)
assert advantage_bad > 1
omega = 2 * np.pi * f_rf
excursion = e * E_rf / (M * omega**2)


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("gas pressure", p_torr, "Torr")
show("gas temperature", T_K, "K")
show("gas temperature as energy", Tg, "eV")
show("electron temperature", Te, "eV")
show("Te/Tg", eta)
show("distance between sheath edges", 200 * a, "cm")
show("cation density", n_plus * 1e-6, "cm^-3")
show("neutralisation coefficient", k_rec * 1e6, "cm^3/s")
show("polarisability volume of molecule", alpha_vol * 1e30, "A^3")
show("ion mass", M / u, "u")
show("molecule mass", m_gas / u, "u")
show("gas density", n_gas * 1e-6, "cm^-3")
show("capture coefficient", k_L * 1e6, "cm^3/s")
show("capture frequency", nu_c, "1/s")
show("floating-wall sheath barrier", V_float, "V")
show("that barrier / Tg", V_float / Tg)
show("rf sheath amplitude", V_rf, "V")
show("mean barrier with rf", V_mean_rf, "V")
show("barrier, electrons 1% of negative charge", V_one_percent, "V")
show("electron share where barrier vanishes", f_no_barrier)
show("barrier/Tg after electrons cool to Tg", V_cold / Tg)
show("ion mobility", mobility * 1e4, "cm^2/Vs")
show("ambipolar diffusion coefficient", D_a * 1e4, "cm^2/s")
show("Bohm speed", u_B, "m/s")
show("k*a", theta_s)
show("edge/centre density h", h)
show("presheath drop", -Te * np.log(h), "V")
show("cation wall-loss rate", nu_plus, "1/s")
show("same from discretised operator", cation_num, "1/s")
show("cation lifetime", 1e6 / nu_plus, "us")
show("log10 anion presheath escape rate in 1/s", log10_escape)
show("rms half-width of anion cloud", cloud_rms * 1e3, "mm", 3)
show("anion neutralisation rate", nu_minus, "1/s")
show("anion lifetime", 1e3 / nu_minus, "ms")
show("uncharged particle, same D: lifetime", tau_uncharged * 1e3, "ms", 3)
show("collisions per cation", N_plus)
show("collisions per anion", N_minus)
show("anion/cation collision ratio", advantage)
show("break-even gamma_minus/gamma_plus", 1 / advantage, "", 3)
show("break-even cation density", nu_plus / k_rec * 1e-6, "cm^-3", 3)
show("anion temperature where wall loss equals neutralisation", T_leak, "eV", 2)
show("growth probability per collision", gamma_growth)
show("mean growth steps, anion", gamma_growth * N_minus)
show("mean growth steps, cation", gamma_growth * N_plus)
show(f"chance of {steps} steps, anion", chain_probability(gamma_growth * N_minus, steps), "", 3)
show(f"chance of {steps} steps, cation", chain_probability(gamma_growth * N_plus, steps), "", 3)
show(f"chance of {steps} steps, cation, gamma=0.1", chain_probability(0.1 * N_plus, steps), "", 3)
show("momentum transfer/capture coefficient", momentum_factor)
show("cation loss rate with inertia, fluid estimate", nu_plus_inertia, "1/s", 3)
show("cation lifetime, central n-/ne = 1", tau_plus_1 * 1e6, "us", 3)
show("cation lifetime, central n-/ne = 5", tau_plus_5 * 1e6, "us", 3)
show("assumed H density", n_H * 1e-6, "cm^-3")
show("detachment rate by H, upper estimate", nu_H, "1/s", 3)
show("assumed electron detachment coefficient", k_edet * 1e6, "cm^3/s")
show("detachment rate by electrons", nu_e, "1/s", 3)
show("collision ratio, unfavourable case", advantage_bad, "", 3)
show("rf angular frequency/capture frequency", omega / nu_c, "", 3)
show("anion rf excursion at 10 V/cm", excursion * 1e6, "um", 2)
print("checks complete")
```

It prints:

```
gas pressure: 0.1 Torr
gas temperature: 400 K
gas temperature as energy: 0.03447 eV
electron temperature: 2.5 eV
Te/Tg: 72.53
distance between sheath edges: 2.5 cm
cation density: 3e+09 cm^-3
neutralisation coefficient: 1e-07 cm^3/s
polarisability volume of molecule: 5 A^3
ion mass: 31 u
molecule mass: 32 u
gas density: 2.414e+15 cm^-3
capture coefficient: 1.32e-09 cm^3/s
capture frequency: 3.186e+06 1/s
floating-wall sheath barrier: 11.36 V
that barrier / Tg: 329.7
rf sheath amplitude: 50 V
mean barrier with rf: 55.34 V
barrier, electrons 1% of negative charge: 4.35 V
electron share where barrier vanishes: 0.001258
barrier/Tg after electrons cool to Tg: 4.206
ion mobility: 1.923e+04 cm^2/Vs
ambipolar diffusion coefficient: 4.875e+04 cm^2/s
Bohm speed: 2809 m/s
k*a: 1.381
edge/centre density h: 0.1884
presheath drop: 4.174 V
cation wall-loss rate: 5.952e+04 1/s
same from discretised operator: 5.952e+04 1/s
cation lifetime: 16.8 us
log10 anion presheath escape rate in 1/s: -46.27
rms half-width of anion cloud: 1.06 mm
anion neutralisation rate: 300 1/s
anion lifetime: 3.333 ms
uncharged particle, same D: lifetime: 0.955 ms
collisions per cation: 53.52
collisions per anion: 1.062e+04
anion/cation collision ratio: 198.4
break-even gamma_minus/gamma_plus: 0.00504
break-even cation density: 5.95e+11 cm^-3
anion temperature where wall loss equals neutralisation: 0.58 eV
growth probability per collision: 0.001
mean growth steps, anion: 10.62
mean growth steps, cation: 0.05352
chance of 30 steps, anion: 0.0672
chance of 30 steps, cation: 1.5e-39
chance of 30 steps, cation, gamma=0.1: 0.00587
momentum transfer/capture coefficient: 1.105
cation loss rate with inertia, fluid estimate: 4.89e+04 1/s
cation lifetime, central n-/ne = 1: 20.2 us
cation lifetime, central n-/ne = 5: 43.1 us
assumed H density: 5e+11 cm^-3
detachment rate by H, upper estimate: 972 1/s
assumed electron detachment coefficient: 1e-07 cm^3/s
detachment rate by electrons: 300 1/s
collision ratio, unfavourable case: 14.8
rf angular frequency/capture frequency: 26.7
anion rf excursion at 10 V/cm: 0.43 um
checks complete
```
